Decay of Angular Harmonics by Elastic Scattering on a Circular Fermi Line, part 2

Electrons in a two-dimensional layer are scattered elastically by charged donors in a parallel sheet. The aim is to find the mobility and the decay rates of angular deviations from equilibrium. Equations are in SI units, with angles in radians.

W(θ), even in θ, is the rate per unit angle of turning through θ, and γ_m is the decay rate of cos(mα) and sin(mα), with α the direction of motion. The total rate is γ_q = ∫ W(θ) dθ, and

M2 = ∫ W(θ) θ² dθ, M4 = ∫ W(θ) θ⁴ dθ, (2)

ε = M4/(12 M2), (3)

γ_m = 2 ∫ W(θ) sin²(mθ/2) dθ. (8)

For m²ε ≪ 1, angular diffusion with coefficient D = M2/2 gives γ_m ≈ m²M2/2, with an error of at most m²ε relative to this value. The leading correction, referred to γ_1, is

γ_m/(m²γ_1) ≈ (1 − m²ε)/(1 − ε) ≈ 1 − (m² − 1)ε. (13)

A fourth-derivative correction to the diffusion equation gives the rate (m²M2/2)(1 − m²ε), negative for m² > 1/ε.

For W = W0 exp(−a|θ|) with a ≫ 1, the closed form is γ_m = (2W0/a) m²/(m² + a²). The ratio γ_m/(m²γ_1) then falls below 0.9 when m² > (a² + 10)/9.

The occupation is f0 + δ(E − E_F)χ(α), where f0 is the equilibrium distribution, E the energy and E_F the Fermi energy.

The band is parabolic, with effective mass m*. Donors of charge +e, N_d per unit area, lie at independent random positions a distance d from an electron layer of zero thickness; the relative permittivity is κ. With v(q) the Fourier transform of an electron's screened potential energy near one donor, q = 2k_F|sin(θ/2)| the transferred wave number and k_F the Fermi wave number,

W(θ) = m* N_d |v(q)|²/(2πħ³), (21)

|v(q)| = e² exp(−qd)/[2ε0κ(q + q_s)]. (22)

Here g = m*/(πħ²) is the density of states for both spins, and q_s = e²g/(2ε0κ) is the Thomas-Fermi screening wave number.

Since e²/(2ε0κ) = q_s/g = πħ²q_s/m*, equations (21) and (22) combine to

W(θ) = W0 exp(−2qd)/(1 + q/q_s)², W0 = πħN_d/(2m*). (23)

The distance d makes the scattering narrow. Potential fluctuations of wavelength short compared with d are strongly reduced at the layer, so the transferred wave numbers q are mostly of order 1/d or less, and turning angles of order 1/(k_Fd).

Mobility

Apply a weak field F along x. The force on an electron is −eF. In the steady state,

(−eF/ħ) ∂f0/∂k_x = collision rate.

At low temperature ∂f0/∂k_x = −ħv_F cos α δ(E − E_F), with v_F the Fermi velocity. The left side is thus eFv_F cos α δ(E − E_F). It contains the first harmonic alone, and the collision rate of that harmonic is −γ_1χδ(E − E_F). Therefore

χ = −eFv_F cos α/γ_1.

The occupation rises on the side opposite to the field, as it should for negative charges. The number of states for both spins is g dE dα/(2π), and the current density is

j = −e (g/2π) ∫ v_F cos α χ dα = e²F g v_F²/(2γ_1).

The integral of cos²α supplied a factor π. The electron density is n = gE_F and v_F² = 2E_F/m*, so gv_F²/2 = n/m*. Dividing j by neF gives

μ = e/(m*γ_1). (24)

The total rate γ_q must not be used in place of γ_1. It counts every small turn as a complete loss of momentum.

Two approximations for the mobility

Let a = 2k_Fd. If q ≪ q_s for the important transfers and a ≫ 1, the kernel (23) becomes W0 exp(−a|θ|). The closed form then gives γ_1 ≈ 2W0/a³ = πħN_d/(m*a³), and

μ ≈ 8e(k_Fd)³/(πħN_d). (25)

Mass and permittivity have dropped out. At fixed electron and donor densities, this model mobility grows as d³.

At moderate distance the screening denominator cannot be ignored. For small q/q_s, (1 + q/q_s)⁻² ≈ exp(−2q/q_s). This replaces d by d + 1/q_s, and a by

a_eff = 2k_F(d + 1/q_s). (26)

The rates follow from the closed form with a_eff. They are slightly low: ln(1 + x) ≤ x and 2|sin(θ/2)| ≤ |θ| both mean that the replacement kernel lies below the true one. The estimated mobility is correspondingly high.

Worked example

The parameters are rough typical values for a modulation-doped GaAs/AlGaAs layer: m* = 0.067 electron masses, κ = 12.9, n = N_d = 3.00×10¹¹ cm⁻², d = 30 nm and a temperature of 1 K. The Fermi wave number follows from n = k_F²/(2π):

k_F = (2π × 3.00×10¹⁵ m⁻²)^(1/2) = 0.1373 nm⁻¹.

The Fermi energy is 10.72 meV, and q_s = 0.1963 nm⁻¹. The two exponents are

a = 2 × 0.1373 × 30 = 8.24,
a_eff = 2 × 0.1373 × (30 + 5.09) = 9.64.

With ħ/m* = 1.728×10⁻³ m²/s, the forward rate is

W0 = π × 1.728×10⁻³ × 3.00×10¹⁵/2 = 8.14×10¹² s⁻¹ = 8140 ns⁻¹.

The hand estimate of the first rate is then

γ_1 ≈ (2 × 8140/9.64)/(1 + 9.64²) ≈ 18.0 ns⁻¹,

corresponding to 1.46×10⁶ cm²/Vs. Numerical integration of the full kernel (23) gives γ_1 = 19.55 ns⁻¹ and

μ = 1.34×10⁶ cm²/Vs.

The hand estimate of μ is 9% above this value. The long-distance formula (25) gives about 0.90×10⁶ cm²/Vs, which is 33% below it, because 1/q_s is not negligible beside d.

The rates from the full kernel are:

m | γ_m (ns⁻¹) | γ_m/(m²γ_1)
1 | 19.55 | 1.000
2 | 75.40 | 0.964
3 | 160.2 | 0.910
4 | 264.4 | 0.845
8 | 715.3 | 0.572
16 | 1264 | 0.252
64 | 1673 | 0.021

The second harmonic decays almost four times as fast as the first. The square law, referred to γ_1, is first more than 10% off at m = 4. The closed form predicts the same index: m² must exceed (9.64² + 10)/9 = 11.4. By m = 64 the rate is within about 2% of the total rate, 1711 ns⁻¹.

The moment criterion agrees with the table. Here ε = 0.0127, and the leading correction predicts γ_2/(4γ_1) ≈ 1 − 3ε = 0.962. For m = 4 it predicts 1 − 15ε = 0.81, already visibly below the computed 0.845. Angular diffusion has the coefficient D = M2/2 = 19.80 ns⁻¹. It overestimates γ_1 by 1.3%, but γ_4 by 20%.

The ratio γ_q/γ_1 is 87.5. It can be understood from the root-mean-square turn, 0.152 rad: for small angles γ_1 ≈ M2/2, so γ_q/γ_1 ≈ 2/0.152² ≈ 87. Using γ_q in (24) would make the mobility too small by this factor of 87.5.

Effects outside the model

The largest of the omitted effects estimated here is correlation among the donor charges. If charge can move among donor sites while the sample cools, mutual repulsion evens out its distribution before it freezes. The factor N_d in W is then multiplied by a structure factor S(q). In a linear theory, a density fluctuation costs a thermal energy term k_BT_f/N_d and a repulsion term u(q), which gives

S(q) = 1/[1 + N_d u(q)/(k_BT_f)],
u(q) = [e²/(2ε0κq)][1 − exp(−2qd) q_s/(q + q_s)].

The second term of u is the response of the electron layer, reached and returned over the distance d. With a rough freezing temperature T_f = 100 K, the mobility rises to 8.3×10⁶ cm²/Vs, a factor of 6.2. The linear theory is itself doubtful here, since the repulsion at the mean donor spacing is comparable with k_BT_f. The formula also assumes that the charges occupy a small fraction of the available donor sites. When a fraction f of randomly placed sites is charged, the same linear theory gives a gain of about 5.6 at f = 0.5, 2.3 at f = 0.9 and none at f = 1, where no charge can move. The gain of 6.2 becomes 11 for T_f = 50 K and 4.5 for T_f = 150 K. The factor is a rough size, not a correction to be applied.

Charged impurities spread through the crystal act differently. For a uniform density N_b, integration of exp(−2q|z|) over their positions gives 1/q, so their kernel is

W_b = [m*N_b/(2πħ³)] [e²/(2ε0κ)]²/[q(q + q_s)²].

Some of these charges are close to the layer and cause large turns. For N_b = 10¹⁴ cm⁻³ they add 1.97 ns⁻¹ to γ_1, about a tenth of the donor contribution. This value is for a layer of zero thickness; with the 10 nm well introduced below it becomes 2.5 ns⁻¹. Because W_b varies as 1/q at small q, its total rate γ_q diverges, and its γ_m keeps rising logarithmically with m instead of saturating. Once the donors are correlated, the same background matters much more. With both effects included, the mobility is 5.1×10⁶ cm²/Vs, and the harmonic ratios become

γ_2/γ_1 = 3.0, γ_4/γ_1 = 8.8,

instead of 3.9 and 13.5 in the basic model. The square law would give 4 and 16. With the 10 nm well this mobility drops to about 4.2×10⁶ cm²/Vs, while the two ratios change little. A high mobility is thus no evidence of quadratic growth: suppressing the small-angle part exposes the large-angle part.

The finite thickness of the layer was sized with the ground state of a hard-wall well 10 nm wide, its centre kept 30 nm from the donors. The mobility falls by 14%, to 1.16×10⁶ cm²/Vs. Averaging exp(−qz) over a symmetric profile gives a factor above 1, and spreading the electrons weakens their screening; both strengthen the scattering, the first raising γ_1 by about 1% and the second by about 15%.

Acoustic phonons were sized by treating the thermal strain as a static random potential. Equipartition gives this potential a spectral strength Ξ²k_BT/(ρs²), where Ξ is the deformation potential, ρ the mass density and s the sound velocity. The same well contributes 3/(2w), with w its width. The resulting rate, equal for all m ≥ 1, is

3m*Ξ²k_BT/(2ħ³ρs²w) = 0.95 ns⁻¹

for Ξ = 7 eV, ρ = 5300 kg/m³ and s = 5200 m/s. This is 5% of γ_1 in the basic model. Phonons that turn an electron right round have an energy of at least 2ħsk_F, equivalent to 10.9 K, and are scarce at 1 K. Smaller turns are affected too, because the well also admits phonons with wave numbers across the layer up to about 2π/w, equivalent to 25 K. Equipartition therefore overestimates the rate at every angle, and 0.95 ns⁻¹ is an upper estimate for this coupling, well above its actual size at 1 K. Piezoelectric coupling is not included, so the figure does not bound the total phonon rate.

Electron-electron collisions have the scale (k_BT)²/(ħE_F) = 1.1 ns⁻¹, an order of magnitude only. They conserve total momentum in a parabolic band and so do not directly relax m = 1, but they can add to the decay of other harmonics. The Thomas-Fermi screening (22) ignores exchange and correlation among the electrons, although the interaction parameter r_s is about 1 here. Simple exchange corrections for the zero-thickness layer weaken the screening at finite q and lower the mobility by roughly 15 to 20%, comparable with the thickness effect. The remaining measures are smaller or moderate: k_BT/E_F = 0.008, E_F divided by a band gap of 1.5 eV is 0.007, and the hard-wall subband spacing is 168 meV. The ground-state confinement energy in that well is a third of this spacing, 56 meV; adding it to E_F raises the ratio to the band gap, which measures the departure from a parabolic band, to 0.045. The level broadening ħγ_q is 0.11 of E_F, which indicates that lowest-order scattering theory is reasonable but not highly accurate.

Comparison with real layers

High-quality modulation-doped GaAs layers at low temperature have mobilities from roughly 10⁶ to above 10⁷ cm²/Vs. The example lies at the lower end of that range, and none of its parameters is far from typical. The assumption most open to doubt is the independence of the donor positions, which the rough model above values at a factor of six in mobility. Real samples may also have more ionized donors than electrons, because some donor charge balances surface charge. In the uncorrelated model γ_1 is proportional to N_d, so twice the donor density at fixed n would halve μ. Moving the donors farther away helps as long as they remain the dominant scatterers and n is held fixed.

Numerical use

Evaluate the rates in the form (8), 2∫W sin²(mθ/2)dθ, which avoids subtracting nearly equal numbers at small angles. Concentrate the integration points near θ = 0; the substitution θ = πu² on the half range does this. The points must resolve both the width of W, about 1/a_eff, and the oscillation of the harmonic, about 1/m.

For a grid of N equally spaced directions with spacing h = 2π/N, set the off-diagonal elements of the collision matrix to hW(α_i − α_j), and each diagonal element to minus the sum of the others in its row. Particle conservation then holds on the grid. In a test with the example's kernel and N = 720, the eigenvalues for m = 1 to 10 agreed with direct integration to within one part in 10⁵.

A simulation that needs a few low harmonics can use angular diffusion if m²ε is small enough for the required accuracy. In the example m²ε is 0.05 at m = 2 and 0.20 at m = 4, and these are upper limits on the error relative to m²M2/2. The fourth-derivative correction would make every harmonic from m = 9 upward grow, since 1/ε = 79. The main computed values behind this section are collected in the numerical output below.

Values computed for the example and the checks

```
INPUTS (rough typical GaAs/AlGaAs values)
effective mass = 0.067 m_e; kappa = 12.9
electron density = 3.00e+11 cm^-2
ionized donor density = 3.00e+11 cm^-2
donor distance d = 30.0 nm
temperature = 1.0 K
layer width for corrections = 10.0 nm
background charge density = 1.0e+14 cm^-3
donor freezing temperature = 100 K
deformation potential = 7.0 eV
mass density = 5300 kg/m^3; sound = 5200 m/s
band gap = 1.5 eV
MODEL RESULTS
k_F = 0.1373 nm^-1; q_s = 0.1963 nm^-1
Fermi energy = 10.72 meV
Fermi velocity = 2.372e+05 m/s
a = 2 k_F d = 8.238; with d + 1/q_s: 9.636
rms angle = 0.1521 rad
M4/(12 M2) = 0.01268
angular diffusion M2/2 = 19.800 ns^-1
total rate gamma_q = 1710.91 ns^-1
gamma_q/gamma_1 = 87.50
decay time 1/gamma_1 = 51.15 ps
mobility = 1.343e+06 cm^2/Vs
hand-estimate mobility = 1.458e+06 cm^2/Vs
first m with square law over 10% off = 4
m | gamma_m (ns^-1) | gamma_m/gamma_1 | gamma_m/(m^2 gamma_1)
 1 | 19.55 | 1.000 | 1.0000
 2 | 75.40 | 3.857 | 0.9641
 3 | 160.20 | 8.193 | 0.9104
 4 | 264.41 | 13.523 | 0.8452
 6 | 495.26 | 25.330 | 0.7036
 8 | 715.31 | 36.585 | 0.5716
16 | 1263.58 | 64.626 | 0.2524
32 | 1570.72 | 80.335 | 0.0785
64 | 1673.47 | 85.590 | 0.0209
NEGLECTED EFFECTS
case | gamma_1 (ns^-1) | mobility (cm^2/Vs) | g2/g1 | g4/g1
model | 19.552 | 1.343e+06 | 3.857 | 13.523
finite thickness | 22.679 | 1.157e+06 | 3.845 | 13.345
with background | 21.521 | 1.220e+06 | 3.668 | 12.550
correlated donors | 3.159 | 8.311e+06 | 3.792 | 12.565
correlated + background | 5.128 | 5.119e+06 | 3.025 | 8.849
background gamma_1 alone = 1.969 ns^-1
phonon rate, equipartition = 0.946 ns^-1
Bloch-Grueneisen temperature = 10.9 K
electron-electron scale = 1.053 ns^-1
kT/E_F = 0.0080
hbar gamma_q/E_F = 0.1051
E_F/gap (nonparabolicity scale) = 0.0071
hard-wall subband spacing = 168.4 meV
```
